\section*{The Fowler–Nordheim Exponent of a Triangular Barrier, part 2}

An electron of charge $-q$, with $q>0$, tunnels from a metal ($x<0$) into a semiconductor ($x>0$) with one parabolic band of mass $m$ along the field; $m_0$ is the free-electron mass. Parallel momentum is conserved and taken at the band minimum. The transmission $T$ is transmitted flux divided by incident flux. We seek the prefactor $P$ in $T\simeq Pe^{-G}$ for $G\gg1$.

The band edge minus the electron energy is $u=\phi-qFx$, with field magnitude $F>0$ and turning point $w=\phi/(qF)$. At the metal Fermi level, $\phi$ is the Schottky barrier height without image force. Units: $\phi$ in eV, $F$ in V/nm, $1\ \mathrm{MV/cm}=0.1\ \mathrm{V/nm}$.

In WKB, $G=2\int\kappa(x)\,dx$ over the forbidden region, with $\kappa=\sqrt{2mu}/\hbar$ and $\kappa_0=\sqrt{2m\phi}/\hbar$. The triangle gives the Fowler--Nordheim (FN) exponent
\begin{equation}
G=\frac43\kappa_0w=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar qF}.
\label{eq:Gagain}
\end{equation}
The FN constant is $GF/\phi^{3/2}$.

A flat barrier of thickness $d$, with equal masses and wave numbers $k$ on both sides and $s=\kappa_0/k$, has
\begin{equation}
T\to\left(\frac{4s}{1+s^2}\right)^2e^{-2\kappa_0d}.
\label{eq:flat}
\end{equation}

Donor density $N$ and permittivity $\varepsilon$ add $cx^2$ to $u$, with $c=q^2N/(2\varepsilon)$ and total band bending $\Phi=(qF)^2/(4c)$. For $\Phi\gg\phi$,
\begin{equation}
\frac{\delta G}{G}=\frac45\,\frac{cw^2}{\phi}=\frac{\phi}{5\Phi}.
\label{eq:bend}
\end{equation}
The parabolic barrier is the case $\Phi=\phi$.

The outgoing wave is $\psi=C\,h(z)$, with $C$ constant, $z=(w-x)/\ell$, $\ell=[\hbar^2/(2mqF)]^{1/3}$ and $h=\mathrm{Bi}+i\,\mathrm{Ai}$. With $\zeta=\frac23|z|^{3/2}$, whose value at the interface is $\zeta_0$,
\begin{equation}
h''=z\,h .
\label{eq:airy}
\end{equation}
\begin{equation}
h\simeq\frac{1}{\sqrt\pi\,|z|^{1/4}}\,e^{i(\zeta+\pi/4)},\qquad z\to-\infty .
\label{eq:out}
\end{equation}
\begin{equation}
h\simeq\frac{e^{\zeta}}{\sqrt\pi\,z^{1/4}},\qquad
h'\simeq\frac{z^{1/4}e^{\zeta}}{\sqrt\pi},\qquad z\to+\infty .
\label{eq:in}
\end{equation}
For all real $z$,
\begin{equation}
\mathrm{Im}(h^*h')=-\frac1\pi .
\label{eq:wron}
\end{equation}

The example, a titanium contact on 4H-SiC, has $\phi=1.2$ eV, $m=0.33\,m_0$ and $F=2.5$ MV/cm, so $w=4.8$ nm and $G=20.63$.

\subsection{Matching to the metal}

In the metal the electron has mass $m_0$, normal kinetic energy $E_m$ and wave number $k=\sqrt{2m_0E_m}/\hbar$. The wave is $e^{ikx}+re^{-ikx}$. The kinetic operator with a position-dependent mass $M(x)$ is $-\frac{\hbar^2}{2}\frac{d}{dx}\frac1M\frac{d}{dx}$. Integrating the equation across the interface shows that $\psi'/M$ is continuous, as is $\psi$. With $z_0=w/\ell$ and $d/dx=-\ell^{-1}d/dz$,
\begin{align}
1+r&=C\,h(z_0),\\
\frac{ik}{m_0}(1-r)&=-\frac{C}{m\ell}\,h'(z_0).
\end{align}
Define $a=m_0/(km\ell)$. Since $-1/i=i$, the second line becomes $1-r=iaC\,h'(z_0)$. Adding it to the first gives
\begin{equation}
2=C\,[h(z_0)+ia\,h'(z_0)] .
\end{equation}
The flux of a wave is $(\hbar/M)\,\mathrm{Im}(\psi^*\psi')$. By \eqref{eq:wron} the transmitted flux is $\hbar|C|^2/(\pi m\ell)$; the minus sign from $dz/dx$ has cancelled the one in \eqref{eq:wron}. Division by the incident flux $\hbar k/m_0$ gives $T=a|C|^2/\pi$. In the squared modulus the cross term is $-2a\,\mathrm{Im}(h^*h')=2a/\pi$. The result is
\begin{equation}
T=\frac{4a}{\pi\left(|h|^2+a^2|h'|^2\right)+2a}\bigg|_{z=z_0},
\label{eq:exact}
\end{equation}
which is exact for this model.

A limit without tunnelling checks it. If the electron lies far above the band edge, $z_0\to-\infty$, and \eqref{eq:out} gives $\pi|h|^2=|z_0|^{-1/2}$ and $\pi|h'|^2=|z_0|^{1/2}$. With $b=a|z_0|^{1/2}$,
\begin{equation}
T\to\frac{4a}{|z_0|^{-1/2}+a^2|z_0|^{1/2}+2a}=\frac{4b}{(1+b)^2}.
\end{equation}
Here $b$ is the ratio of the velocity just inside the semiconductor to that in the metal. The expression is the transmission of a potential step, and equals 1 for equal velocities.

\subsection{The exponent and its first correction}

For tunnelling, $z_0\gg1$. Insert \eqref{eq:in} into \eqref{eq:exact} and drop $2a$, which lacks the large factor $e^{2\zeta}$:
\begin{equation}
T\simeq\frac{4a\,e^{-2\zeta_0}}{z_0^{-1/2}+a^2z_0^{1/2}}
=\frac{4s}{1+s^2}\,e^{-2\zeta_0},\qquad
s=a\sqrt{z_0}=\frac{m_0\kappa_0}{mk}.
\label{eq:final}
\end{equation}
The last equality uses $\kappa_0=\sqrt{z_0}/\ell$. The exponent is
\begin{equation}
2\zeta_0=\frac43\left(\frac w\ell\right)^{3/2}
=\frac43\,\frac{\phi^{3/2}}{(qF)^{3/2}}\,\frac{\sqrt{2mqF}}{\hbar}=G ,
\end{equation}
the WKB value. The prefactor $P=4s/(1+s^2)$ depends on $\phi$ through $\kappa_0$ but not on $F$. It appears once, whereas the flat barrier has its square, because the triangle has one sharp edge.

The size of the error follows from the next term in $h$. Put $h\propto e^{\zeta}g(z)$ in \eqref{eq:airy}; then $g''+2\sqrt z\,g'+g/(2\sqrt z)=0$. With $g=z^{-1/4}(1+c_1z^{-3/2}+\dots)$, the terms in $z^{-9/4}$ give $\frac5{16}-3c_1=0$, so $c_1=\frac5{48}$. In $h'\propto e^\zeta(\sqrt z\,g+g')$ the corresponding coefficient is $\frac5{48}-\frac14=-\frac7{48}$. Squaring doubles both, and $z_0^{3/2}=\frac34G$, so
\begin{equation}
T=P\,e^{-G}\left[1-\frac{5-7s^2}{18(1+s^2)\,G}+\dots\right].
\label{eq:corr}
\end{equation}
The bracket tends to 1 as $F\to0$. Hence $d\ln T/d(1/F)\to-GF$, where the product $GF$ is independent of field.

\subsection{The example, with and without approximation}

Use $\phi=1.2$ eV, $m=0.33\,m_0$, $F=2.5$ MV/cm and a round metal energy $E_m=8$ eV. From the definitions, $s^2=m_0\phi/(mE_m)=1.2/(0.33\times8)=0.455$, and $P=1.854$. Thus
\begin{equation}
P\,e^{-G}=1.854\times1.094\times10^{-9}=2.03\times10^{-9}.
\end{equation}
Direct numerical integration of the Schr\"odinger equation, started from an outgoing wave far beyond the barrier, gives $T=2.021\times10^{-9}$. Equation \eqref{eq:exact} gives the same four digits. The asymptotic law differs by 0.37\,\% at this field and by 0.18\,\% at half the field; \eqref{eq:corr} predicts 0.34\,\% and 0.17\,\%.

The numerical waves at fields 5\,\% below and above 2.5 MV/cm give a slope $-d\ln T/d(1/F)$ of 51.57 MV/cm, against the formula's $GF=51.58$ MV/cm. Slopes obtained in this way for 1.0 and 1.4 eV give a height power of 1.501. Those for $0.25\,m_0$ and $0.5\,m_0$ give a mass power of 0.500.

At fixed height and mass, the numerical transmission varies with field as follows.
\begin{center}
\begin{tabular}{cccc}
$F$ (MV/cm) & $w$ (nm) & $G$ & $T$\\
2.0 & 6.0 & 25.79 & $1.16\times10^{-11}$\\
2.5 & 4.8 & 20.63 & $2.02\times10^{-9}$\\
3.0 & 4.0 & 17.19 & $6.29\times10^{-8}$
\end{tabular}
\end{center}
At fixed field, 2.5 MV/cm, heights of 1.0, 1.2 and 1.4 eV give $G=15.70$, 20.63 and 26.00. A field 10\,\% higher multiplies $T$ by 6.5; a barrier 10\,\% higher multiplies it by 0.043.

\subsection{Image force and doping}

An electron at distance $x$ from the metal is attracted by its image, which adds $-A/x$ to $u$, with $A=q^2/(16\pi\varepsilon)$. The sum $qFx+A/x$ is least at $x=\sqrt{A/(qF)}$, so the top is lowered by
\begin{equation}
\Delta=2\sqrt{AqF}=\sqrt{\frac{q^3F}{4\pi\varepsilon}} .
\end{equation}
With relative permittivity 9.7, $\Delta=0.193$ eV. Lowering the whole triangle by this amount would give $G=15.87$. The WKB integral over the actual barrier gives 19.75, so $e^{-G}$ rises by a factor 2.4. This factor is not the rise in $T$ itself. The inner turning point lies at about $A/\phi\simeq0.03$ nm, far less than the decay length $1/\kappa_0\simeq0.3$ nm, so WKB fails near the interface, and the rise in $T$ depends on how the $1/x$ term is cut off at the metal. The two exponents, 15.87 and 19.75, differ because the image term decays as $1/x$. Here $A=\Delta^2/(4qF)=0.037$ eV\,nm, so at mid-barrier, $x=2.4$ nm, it removes about 0.015 eV. Replacing $\phi$ by $\phi-\Delta$ in the Fowler--Nordheim exponent therefore overcorrects in this example. The classical image law is itself uncertain near the top, at $x=\Delta/(2qF)\simeq0.4$ nm.

For a doping of $10^{17}$ cm$^{-3}$ the band bending is $\Phi=167.5$ eV. The relative change $\phi/(5\Phi)$ found for a bent triangle is 0.0014, or 0.03 in $G$. The integral gives $G=20.66$ and a factor 0.97 in $e^{-G}$. The field is nearly uniform across the tunnelling path.

\subsection{Dispersion in the gap and crystal direction}

The parabolic decay rate grows without limit below the conduction band, although the valence band lies a gap $E_g$ lower. The Franz two-band form makes the decay rate vanish at both edges:
\begin{equation}
\kappa^2=\frac{2m}{\hbar^2}\,u\left(1-\frac{u}{E_g}\right).
\end{equation}
For small $u/E_g$ the integrand $\sqrt u$ becomes $\sqrt u\,(1-u/2E_g)$, so
\begin{equation}
\int_0^\phi\sqrt u\left(1-\frac{u}{2E_g}\right)du
=\frac23\phi^{3/2}\left(1-\frac{3\phi}{10E_g}\right).
\end{equation}
With $E_g=3.2$ eV the first-order reduction is 11\,\%. The full integral gives $G=18.13$ and raises $e^{-G}$ by a factor 12. This is an upper estimate within the Franz form, because 3.2 eV is the smallest separation of the two bands. At the parallel momentum of the conduction minima the valence band of 4H-SiC lies further down, and a larger gap gives a smaller effect. The dependence $G\propto1/F$ survives, but the local power of height falls: to first order it is $\frac32-0.3\,\phi/E_g=1.39$, and the full expression $2\phi\,\kappa(\phi)/(qFG)$ gives 1.35. The three-halves power thus requires $\phi\ll E_g$ as well as a straight potential.

Image force, doping and Franz dispersion in one integral give $G=17.58$ and a factor 21 in $e^{-G}$, less than the product of the separate factors. The reason is that with the Franz form a change in $u$ matters less than for a parabolic band: $d\kappa^2/du$ carries the factor $1-2u/E_g$, which is 0.37 at the lowered top $u=\phi-\Delta$ and rises to 1 at the outer turning point. Since the image term acts along the whole path, the net effect is milder than the value at the top: the image force lowers $G$ by $20.63-19.75=0.88$ for the parabolic band and by about $18.13+0.03-17.58\simeq0.6$ for the Franz form.

If the field is tilted by an angle $\theta$ from the $c$ axis, the parabolic band has $1/m_\theta=\cos^2\theta/m+\sin^2\theta/m_\perp$. Here $m_\perp$ is the in-plane mass along the direction of tilt. Each valley of 4H-SiC has two in-plane masses, about $0.58\,m_0$ and about $0.3\,m_0$, so $m_\perp$ depends on the valley and on the tilt direction. The heavier mass gives the largest change: for $\theta=4^\circ$ and $m_\perp=0.58\,m_0$, $G=20.655$ and $T$ changes by a factor 0.98. The lighter mass is close to $m$ and leaves $T$ almost unchanged.

\subsection{Temperature}

Let $E_t$ be the transverse kinetic energy that an electron has in the semiconductor, and let the normal energy $E$ be its total energy above the metal Fermi level less $E_t$. The electron then meets a barrier $\phi-E$. Summing the Fermi occupation over $E_t$, with $k_B$ Boltzmann's constant and $\Theta$ the temperature, gives the supply at normal energy $E$:
\begin{equation}
\int_0^\infty\frac{dE_t}{1+e^{(E+E_t)/k_B\Theta}}
=k_B\Theta\ln\left(1+e^{-E/k_B\Theta}\right).
\end{equation}
Above the Fermi level the supply falls roughly as $e^{-E/k_B\Theta}$, while $T$ rises at the initial rate $3G/(2\phi)=25.8$ per eV. At 300 K, $1/k_B\Theta=38.7$ per eV, so the supply wins and the current remains concentrated near the Fermi level. At 450 K the two rates are equal to the printed digits. The current then extends well above the Fermi level, and a single exponent at the height $\phi$ no longer describes it.

Integrating supply times the triangular WKB transmission, with a constant prefactor and $T$ set to $e^0$ above the barrier, gives currents 2.4 times the zero-temperature value at 300 K and 11 times at 450 K. These factors hold for the parabolic band. Franz dispersion lowers the initial rate to $25.8\sqrt{1-\phi/E_g}=20.4$ per eV, which makes the current less sensitive to temperature.

\subsection{The real contact}

The parameters are rough values for titanium on $n$-type 4H-SiC. The field is high: it is 0.83 of a rough breakdown field of 3 MV/cm, and the last row of the table lies at that limit. Of the corrections sized here at 300 K, gap dispersion is the largest. Uncertainty in the barrier height can matter as much: at fixed field, a uniform region at 1.0 eV transmits $2.70\times10^{-7}$, over a hundred times the value at 1.2 eV. Real interfaces may also have traps that offer intermediate states. The conduction minima of 4H-SiC lie away from zero parallel momentum, so the metal must supply matching states, which the plane-wave prefactor ignores. The calculated $T$ is therefore a property of the model, not a forecast of measured leakage. The numerical output lists the values used.

\section*{Table of computed values}
\begin{verbatim}
barrier height: 1.20 eV; mass: 0.33 m0
field: 2.50 MV/cm; metal energy: 8.0 eV
doping: 1.0e+17 cm^-3; permittivity: 9.7
gap: 3.20 eV; in-plane mass: 0.58 m0
FN constant, free mass: 68.309 MV/cm per eV^1.5
FN constant, this mass: 39.240 MV/cm per eV^1.5
height^1.5: 1.3145 eV^1.5
slope G*F, formula: 51.583 MV/cm
slope G*F, numerical wave: 51.573 MV/cm
barrier width: 4.800 nm
exponent G: 20.633; exp(-G): 1.094e-09
prefactor P: 1.854
P*exp(-G): 2.029e-09
T, numerical wave: 2.021e-09
T, Airy formula: 2.021e-09
error of P*exp(-G): 0.367 %
same at half the field: 0.176 %
power of height: 1.5012; of mass: 0.4999
F 2.0 MV/cm: width 6.00 nm, G 25.79, T 1.16e-11
F 2.5 MV/cm: width 4.80 nm, G 20.63, T 2.02e-09
F 3.0 MV/cm: width 4.00 nm, G 17.19, T 6.29e-08
height 1.0 eV: width 4.00 nm, G 15.70, T 2.70e-07
height 1.2 eV: width 4.80 nm, G 20.63, T 2.02e-09
height 1.4 eV: width 5.60 nm, G 26.00, T 9.70e-12
T ratio, field +10 %: 6.523
T ratio, height +10 %: 0.0427
parabolic barrier, power of height: 1.0000
parabolic/triangular exponent, same field: 1.5000
total band bending: 167.5 eV
image-force lowering of the top: 0.193 eV
G with image force: 19.753; T factor 2.41
G of triangle lowered as a whole: 15.870
G with doping curvature: 20.663; T factor 0.971
G with Franz dispersion: 18.128; T factor 12.2
G with these three together: 17.584; T factor 21.1
G at 4 degree tilt: 20.655; T factor 0.979
d ln T/dE at Fermi level: 25.79 per eV
1/kT at 300 K: 38.68 per eV; at 450 K: 25.79 per eV
current factor over 0 K, at 300 K: 2.41
current factor over 0 K, at 450 K: 10.95
rough breakdown field: 3.0 MV/cm
field / breakdown field: 0.83
\end{verbatim}
